\section*{Why clean hexagonal boron nitride leaks at subnanometre equivalent thickness}

\section{Two atomic layers under a gate}

A monolayer semiconductor offers few chemical bonds to an insulator placed on it. An oxide grown there tends to start in patches. A flake of hexagonal boron nitride (hBN) needs no nucleation: it lies on the channel as a finished crystal, with few dangling bonds and little roughness. Now let the transistor shrink until the gate insulator must have an equivalent oxide thickness below one nanometre. With
\begin{equation}
\mathrm{EOT}=t\,\frac{\epsilon_{\rm ox}}{\epsilon},\qquad \epsilon_{\rm ox}=3.9,
\end{equation}
where $t$ is the film thickness and $\epsilon$ its out-of-plane relative permittivity, roughly $3.8$ for hBN, the physical thickness must also stay near one nanometre. At $0.333$ nm per layer, two layers give $0.68$ nm of EOT and three already give $1.03$ nm.

The belief in question is that hBN, having the best interface, is therefore the ideal insulator at this scale. Its premise is sound. Charged defects at an interface scatter carriers, shift the threshold voltage and offer stepping stones for leakage, and a clean interface has fewer of them. In a thick film, where little else carries current, removing defects can be what makes the insulator good. The inference fails because a perfect film also conducts, by direct tunnelling. If defects act as additional, independent paths from channel to gate, then $J=J_{\rm direct}+J_{\rm defect}$ with $J_{\rm defect}\ge 0$, and cleaning removes only the second term. The question is how large the first one is.

\section{Escape through a perfect film}

Take an n-type channel with $n$ electrons per area and a positive metal gate. The channel is a well $0<x<w$ with a hard wall at $x=0$. Electrons have the free mass $m_0$ in well and gate, and mass $m=\mu m_0$ in the film. The film's conduction edge lies $\varphi$ above the occupied subband at the channel side. The film contains no defect. Gate states at the electron's energy are taken to be empty, so nothing flows back.

\subsection{The bound state}

In the well $\psi=A\sin kx$; in the film it decays at first as $e^{-\kappa_0 y}$, with $y=x-w$ and $\kappa_0=\sqrt{2m\varphi}/\hbar$. Current conservation requires $\psi$ and $\psi'/\text{mass}$ to be continuous. Dividing the second condition by the first, with $\beta=\kappa/\mu$,
\begin{equation}
k\cot kw=-\beta_0 .
\end{equation}
The norm is $A^2N$, where the well and the decaying tail give
\begin{equation}
N=\int_0^w\!\sin^2kx\,dx+\sin^2kw\int_0^\infty\! e^{-2\kappa_0y}dy
=\frac w2-\frac{\sin 2kw}{4k}+\frac{\sin^2kw}{2\kappa_0}.
\end{equation}

\subsection{The outgoing flux}

The field $F$ tilts the barrier, so $\kappa(y)=\sqrt{2m(\varphi-eFy)}/\hbar$. To leading semiclassical order the decaying wave is
\begin{equation}
\psi(y)=A\sin kw\,\sqrt{\frac{\kappa_0}{\kappa(y)}}\;e^{-\int_0^y\kappa\,dy'} .
\end{equation}
Call its value at the gate $B$, and write $\kappa_t=\kappa(t)$. Part of it is reflected there: $\psi=B[e^{-\kappa_t(y-t)}+r\,e^{\kappa_t(y-t)}]$ in the film and $\psi=sB\,e^{i\gamma(y-t)}$ in the gate, with gate wave number $\gamma$. Continuity gives
\begin{align}
1+r&=s, & -\beta_t(1-r)&=i\gamma s .
\end{align}
The second equation reads $1-r=-i\gamma s/\beta_t$. Adding the first removes $r$:
\begin{equation}
2=s\left(1-\frac{i\gamma}{\beta_t}\right)\quad\Rightarrow\quad |s|^2=\frac{4\beta_t^2}{\beta_t^2+\gamma^2}.
\end{equation}
The flux into the gate is $(\hbar\gamma/m_0)|s|^2|B|^2$, and $|B|^2=A^2\sin^2kw\,(\kappa_0/\kappa_t)e^{-S}$ with $S=2\int_0^t\kappa\,dy$. Since $\beta_t^2\kappa_0/\kappa_t=\beta_0\beta_t$, flux divided by norm is
\begin{equation}
\frac1\tau=\frac{\hbar}{m_0}\,\frac{\sin^2kw}{N}\,\frac{4\beta_0\beta_t\gamma}{\beta_t^2+\gamma^2}\,e^{-S},\qquad J=\frac{en}{\tau}.
\label{rate}
\end{equation}

For the action, substitute $u=\varphi-eFy$, $dy=-du/(eF)$, and use $eF=eV/t$, where $V$ is the voltage across the film:
\begin{equation}
S=\frac{2\sqrt{2m}}{\hbar}\,\frac{t}{eV}\int_{\varphi-eV}^{\varphi}\!\sqrt u\,du
=\frac{4\sqrt{2m}}{3\hbar}\,\frac{t}{eV}\left[\varphi^{3/2}-(\varphi-eV)^{3/2}\right].
\label{action}
\end{equation}
This holds for $eV<\varphi$. At larger drops the electron emerges inside the film and the integral must stop at the turning point.

\section{What a fixed equivalent thickness does}

Gauss's law gives $F=en/(\epsilon_0\epsilon)$. Hence
\begin{equation}
V=Ft=\frac{en\,t}{\epsilon_0\epsilon}=\frac{en\,\mathrm{EOT}}{\epsilon_0\epsilon_{\rm ox}} .
\end{equation}
At fixed $n$ and EOT every insulator carries the same voltage. Permittivity thus enters $S$ through the thickness alone. Expanding the bracket in (\ref{action}) for $eV\ll\varphi$,
\begin{equation}
\varphi^{3/2}-(\varphi-eV)^{3/2}\simeq\tfrac32\varphi^{1/2}eV-\tfrac38\varphi^{-1/2}(eV)^2,
\end{equation}
so that
\begin{equation}
S\simeq 2\kappa_0t\left(1-\frac{eV}{4\varphi}\right)
\simeq\frac{2\sqrt{2m\varphi}}{\hbar}\,\frac{\epsilon}{\epsilon_{\rm ox}}\,\mathrm{EOT}
\end{equation}
in the limit of low field. The material's merit is $\epsilon\sqrt{m\varphi}$. Barrier and mass enter under a square root, permittivity at full strength, and interface quality does not enter.

Rough typical parameters $(\epsilon,\ \varphi,\ \mu)$ are $(3.8,\ 2.5\ \text{eV},\ 0.50)$ for hBN, $(3.9,\ 3.3\ \text{eV},\ 0.42)$ for SiO$_2$ and $(20,\ 2.0\ \text{eV},\ 0.17)$ for HfO$_2$. The logarithm of the leakage then falls at zero field by $11.2$, $12.1$ and $30.6$ per nanometre of EOT, respectively. By this measure hBN is about as good as SiO$_2$; the small difference lies within the roughness of the parameters, since $\mu=0.58$ or $\varphi=2.9$ eV for hBN would make the two equal.

\section{The number for two layers}

Let $n=10^{13}$ cm$^{-2}$, $w=0.65$ nm, and let the electron arrive in the gate with $5$ eV of kinetic energy, so $\gamma=11.5$ nm$^{-1}$. For two hBN layers, $t=0.666$ nm and $V=0.317$ V. With $\kappa_0=5.73$ nm$^{-1}$,
\begin{equation}
S=\frac43(5.73)(0.666)\,\frac{2.5}{0.317}\left[1-\left(1-\frac{0.317}{2.5}\right)^{3/2}\right]=7.38 .
\end{equation}
The bound state has $k=4.283$ nm$^{-1}$ and $\beta_0=5.73/0.50=11.5$ nm$^{-1}$. Therefore $\sin^2kw=k^2/(k^2+\beta_0^2)=0.123$ and $N=0.374$ nm. At the gate $\beta_t=10.7$ nm$^{-1}$, which makes the third factor of (\ref{rate}) equal to $22.9$ nm$^{-1}$. With $\hbar/m_0=1.16\times10^{14}$ nm$^2$/s,
\begin{equation}
\frac1\tau=1.16\times10^{14}\times\frac{0.123}{0.374}\times22.9\times e^{-7.38}\ \text{s}^{-1}\approx5.4\times10^{11}\ \text{s}^{-1}.
\end{equation}
An electron stays in the channel for about $1.9$ ps. Multiplying by $en=1.60\times10^{-6}$ C/cm$^2$ gives $J\approx9\times10^5$ A/cm$^2$. Under a gate $20$ nm long this is about $170$ $\mu$A per micrometre of width, a sizeable part of the roughly $1$ mA that a good transistor delivers when on. A low-power limit of $0.01$ A/cm$^2$ is exceeded by a factor of $9\times10^7$.

The semiclassical steps can be tested within the same model. A decaying state has complex energy $E_r-i\hbar/(2\tau)$, since $|\psi|^2$ then falls as $e^{-T/\tau}$ with time $T$. Solving the tilted barrier with Airy functions and an outgoing wave in the gate gives $8.67\times10^5$ A/cm$^2$; formula (\ref{rate}) gives $8.65\times10^5$. This supports the mathematics, not the material parameters.

Three layers leak $2.6\times10^4$ A/cm$^2$ and four leak $9\times10^2$. If $\epsilon$ were just above $3.9$, three layers would count as subnanometre too, with no change in the verdict at the low-power limit. That limit is met at $t=2.59$ nm, hence with eight whole layers, while the continuous EOT there is $2.65$ nm.

Could a better barrier rescue two layers? With mass and permittivity held fixed, it would have to be $25.5$ eV high. A subband inside the insulator's gap cannot lie further below the conduction edge than the gap itself, which is roughly $6$ eV in hBN. Even within the gap the rule $\kappa\propto\sqrt\varphi$ holds only near the conduction edge: in a two-band dispersion $\kappa$ is largest near midgap and falls again towards the valence band. At fixed EOT, though not at a fixed number of layers, permittivity is the more effective lever, because it allows a thicker film: with hBN's barrier and mass, $\epsilon\approx9.2$ would meet the limit at an EOT of $1$ nm.

\section{Where the clean layer can help}

One hBN layer may serve as the interface, with HfO$_2$ filling the remaining equivalent thickness. At an inner boundary between films 1 and 2, neglecting the wave returning from the gate, continuity gives $1+r=s$ and $\beta_1(1-r)=\beta_2s$. Hence $s=2\beta_1/(\beta_1+\beta_2)$. The squared amplitude at the gate acquires the factor $s^2$, and each film contributes its own ratio of initial to final $\kappa$. With $\beta_0$ taken from the first film and $\beta_t$ from the last, (\ref{rate}) is therefore multiplied by $s^2\beta_2/\beta_1=4\beta_1\beta_2/(\beta_1+\beta_2)^2$, with $\beta_1$ and $\beta_2$ evaluated at the boundary, while the actions of the films add. At a fixed total EOT of $0.684$ nm the complex-energy solution gives these currents:
\begin{center}
\begin{tabular}{lcc}
Film & $t$ (nm) & $J$ (A/cm$^2$)\\
two hBN layers & 0.67 & $9\times10^5$\\
SiO$_2$ & 0.68 & $4\times10^5$\\
one hBN layer + HfO$_2$ & 2.09 & $2\times10^3$\\
HfO$_2$ & 3.51 & 2
\end{tabular}
\end{center}
Exchanging one hBN layer, $0.342$ nm of EOT, should gain about $e^{(30.6-11.2)\times0.342}\approx 760$ from the zero-field exponents alone. The full calculation gives about $550$. The clean layer therefore has a price in leakage, which may be worth paying for mobility or nucleation. None of these four films meets the low-power limit. Ideal HfO$_2$ reaches it at an EOT of $0.87$ nm; whether so good a film can be grown on an inert plane lies outside this model.

\section{How far the model can be trusted}

The parameters resemble an n-type MoS$_2$ channel. The hBN field, $4.8$ MV/cm, is below a rough breakdown field of $10$ MV/cm. Over the first four layers the model's current falls by a factor of about thirty to forty per layer, which agrees in size with the some tens per layer seen in tunnelling through few-layer hBN. The absolute current is far less certain, because a single effective-mass band is a crude picture of a monolayer. The mass matters greatly, and in a layered crystal it depends on direction. With $\mu=1$ two layers leak $4\times10^4$ A/cm$^2$ and the low-power limit needs an EOT of $1.8$ nm; with $\mu=2.2$ the figures are about $240$ A/cm$^2$ and $1.15$ nm, although the fall per layer is then more than a thousandfold.

The largest omission is probably valley momentum. Electrons in MoS$_2$ sit at the corner of the Brillouin zone, and hBN states of matching in-plane momentum may lie higher. Raising the barrier by $2$ eV as a stand-in lowers the two-layer current to $5\times10^4$ A/cm$^2$. A shortage of matching gate states could reduce it further. The valley wave number of MoS$_2$, about $13$ nm$^{-1}$, exceeds $\gamma=11.5$ nm$^{-1}$, so the model's free-electron gate has no state of matching in-plane momentum; escape then depends on the gate's real band structure or on scattering, and the model sets no bound on the reduction. Since $J$ is proportional to the prefactor, a thousandfold reduction is equivalent to relaxing the limit to $10$ A/cm$^2$; hBN would then still need an EOT of $1.85$ nm.

The image force works the other way. For a charge midway between two metal planes, images of alternating sign stand at distances $t,2t,3t,\dots$ on both sides. Half the resulting interaction energy is
\begin{equation}
\Delta\varphi=\frac12\,\frac{e^2}{4\pi\epsilon_0\epsilon_\infty}\,\frac2t\left(1-\frac12+\frac13-\dots\right)=\frac{e^2\ln2}{4\pi\epsilon_0\epsilon_\infty t}.
\end{equation}
With a rough optical permittivity $\epsilon_\infty=3$ this is $0.50$ eV for two hBN layers. Applied as a uniform lowering, it raises their current to $2\times10^6$ A/cm$^2$. The lowering is smallest at mid-film and grows towards a metal plane, so the uniform value understates the effect. The channel is not a metal plane, and the figure shows only the direction and rough size. For the HfO$_2$ film at its limit, with $\epsilon_\infty=4$, the mid-film lowering is $0.06$ eV, and even this minimum takes the current to $0.015$ A/cm$^2$, above the limit. Its $0.87$ nm is thus an optimistic figure.

Motion along the plane shifts the effective barrier slightly. If in-plane momentum is conserved and the film's mass is the same in all directions, an electron with in-plane energy $E_\parallel$ and channel mass $m_c$ has $\hbar^2\kappa^2/2m=\varphi-E_\parallel+E_\parallel m_c/m$. For $m_c=0.5\,m_0$ the shift then vanishes in hBN, although the mass of a layered crystal can differ between directions. At $300$ K the mean $E_\parallel$ is $32$ meV, which raises the HfO$_2$ barrier by $63$ meV. This offsets only part of the image lowering, which exceeds its mid-film value over the rest of the film.

Whether a leakage is too large depends on the limit. At $1000$ A/cm$^2$, a loose allowance for fast logic, hBN in this model still needs an EOT of $1.36$ nm. If the true prefactor were also a thousand times smaller, two layers would leak about $900$ A/cm$^2$ and just pass. With that assumed reduction and $\mu=0.5$, they would still fail the low-power limit by nearly five orders of magnitude, with no defect left to remove. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
Inputs (rough or round values)
hBN: eps 3.8, barrier 2.5 eV, mass 0.5 m0, eps*sqrt(m phi) 4.25 eV^0.5
SiO2: eps 3.9, barrier 3.3 eV, mass 0.42 m0, eps*sqrt(m phi) 4.59 eV^0.5
HfO2: eps 20.0, barrier 2.0 eV, mass 0.17 m0, eps*sqrt(m phi) 11.66 eV^0.5
hBN layer 0.333 nm; well width 0.65 nm; gate kinetic 5.0 eV
Sheet density 1e+13 cm^-2; limit 0.01 A/cm^2; T 300.0 K
Channel in-plane mass 0.5 m0; valleys 2
hBN kappa at zero field: 5.73 nm^-1
hBN channel wave number: 4.283 nm^-1
hBN: -d ln J/d EOT at zero field 11.16 nm^-1
SiO2: -d ln J/d EOT at zero field 12.06 nm^-1
HfO2: -d ln J/d EOT at zero field 30.64 nm^-1
Formula error, flat hBN 0.5 nm: 2.8e-04; 1.0 nm: 9.1e-07
hBN films, J from complex energy and from formula
1 layers: t 0.333 nm, EOT 0.342 nm, J 3.28e+07, formula 3.26e+07 A/cm^2
2 layers: t 0.666 nm, EOT 0.684 nm, J 8.67e+05, formula 8.65e+05 A/cm^2
3 layers: t 0.999 nm, EOT 1.025 nm, J 2.61e+04, formula 2.61e+04 A/cm^2
4 layers: t 1.332 nm, EOT 1.367 nm, J 8.97e+02, formula 8.97e+02 A/cm^2
Two layers: voltage drop 0.317 V
Two layers: action S 7.38
Two layers: electron lifetime 1.85e+00 ps
Two layers: J/limit 8.7e+07; three: 2.6e+06
Two layers, 20 nm gate: leakage 1.73e+02 uA per um width
At the same EOT of 0.684 nm
SiO2: total t 0.68 nm, J 3.94e+05 A/cm^2
1 hBN + HfO2: total t 2.09 nm, J 1.59e+03 A/cm^2
HfO2: total t 3.51 nm, J 1.93e+00 A/cm^2
HfO2 part of the stack: 1.75 nm
Smallest film at 0.01 A/cm^2
hBN: t 2.59 nm, EOT 2.65 nm
SiO2: t 2.32 nm, EOT 2.32 nm
HfO2: t 4.48 nm, EOT 0.87 nm
hBN whole layers needed: 8
hBN smallest EOT at 10 A/cm^2: 1.85 nm
hBN smallest EOT at 1000 A/cm^2: 1.36 nm
Barrier two hBN layers would need: 25.5 eV
Permittivity needed at EOT 1 nm, hBN barrier and mass: 9.2
Neglected effects
hBN field: 4.76 MV/cm
HfO2 field: 0.90 MV/cm
Image lowering, two hBN layers (optical eps 3): 0.50 eV
J of two hBN layers with it: 2.05e+06 A/cm^2
Image lowering, HfO2 at its limit (optical eps 4): 0.056 eV
J of that HfO2 film with it: 1.50e-02 A/cm^2
J of two hBN layers, barrier raised 2 eV: 5.01e+04 A/cm^2
Mean in-plane energy: 32.4 meV
Barrier shift from it in HfO2: 63.0 meV
\end{verbatim}
